# Frequency dependence of the coercive field for power-law domain-wall motion: a program that tests the result

```python
# Result under test: coercive field of a ferroelectric driven by a triangular wave.
# Wall velocity v = v0*(E/Er)**m, latent random nuclei of density n, growth in d dimensions:
#   Ec = Er*(4*(m+1)*E0*f*rc/(v0*Er))**(1/(m+1)),   rc = (ln2/(C_d*n))**(1/d)
# so Ec scales as f**(1/(m+1)) at fixed amplitude E0.
# E0: amplitude, f: frequency, rc: domain radius at half switching, C_d: unit-ball volume.
# Working units: field MV/cm, length nm, time s; SI only where charge or current enters.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid, solve_ivp
from scipy.optimize import brentq
from scipy.spatial import cKDTree
from scipy.stats import norm

LN2 = np.log(2.0)
BALL = {1: 2.0, 2: np.pi, 3: 4.0 * np.pi / 3.0}
FIELD_SI = 1e8      # V/m in one MV/cm
POL_SI = 1e-2       # C/m2 in one uC/cm2

# Round example parameters, regime of a hafnium zirconium oxide capacitor
E0, Er, m, v0 = 3.0, 1.0, 9.0, 1.0e6
spacing, thickness, dim = 20.0, 10.0, 2
density = 1.0 / spacing**2
Ps, eps_r = 20.0, 30.0
f_ref = 1.0e3
beta = 1.0 / (m + 1.0)
rc = (LN2 / (BALL[dim] * density))**(1.0 / dim)


def ec_formula(f, power=m, amplitude=E0):
    return Er * (4 * (power + 1) * amplitude * f * rc / (v0 * Er))**(1 / (power + 1))


def fmax_formula(power=m):
    return v0 * (E0 / Er)**power / (4 * (power + 1) * rc)


def local_exponent(ec_function, f):
    step = 1.02
    return np.log(ec_function(f * step) / ec_function(f / step)) / (2 * np.log(step))


def march(f, power=m, amplitude=E0, points=200001):
    """Time-march the wall through one positive half-cycle of the wave."""
    t = np.linspace(0.0, 0.5 / f, points)
    field = amplitude * 2 / np.pi * np.arcsin(np.sin(2 * np.pi * f * t))
    field = np.clip(field, 0.0, None)
    radius = cumulative_trapezoid(v0 * (field / Er)**power, t, initial=0.0)
    return t, field, radius


def ec_marched(f, power=m, amplitude=E0, target=rc):
    t, field, radius = march(f, power, amplitude)
    assert radius[-1] > target
    return np.interp(np.interp(target, radius, t), t, field)


# Coverage by explicit random nuclei in a periodic box, in 1, 2 and 3 dimensions
rng = np.random.default_rng(7)
count = 200000
median_scaled = {}
for d in (1, 2, 3):
    tree = cKDTree(rng.random((count, d)), boxsize=1.0)
    distance = tree.query(rng.random((count, d)))[0]
    half_radius = (LN2 / (BALL[d] * count))**(1 / d)
    median_scaled[d] = np.median(distance) * count**(1 / d)
    # statistical error of the median is below half a percent
    assert abs(np.median(distance) / half_radius - 1) < 0.02
    for factor in (0.6, 1.3):
        covered = np.mean(distance < factor * half_radius)
        assert abs(covered - (1 - 2.0**(-factor**d))) < 0.01
rc_random = median_scaled[2] * spacing
ec_random = ec_marched(f_ref, target=rc_random)
assert abs(ec_random / ec_formula(f_ref) - 1) < 0.003

# Frequency law from the marched waveform, for several velocity powers
slopes = {}
for power in (1.0, 3.5, 9.0):
    freqs = fmax_formula(power) * np.array([1e-3, 1e-2, 1e-1, 0.5])
    marched = np.array([ec_marched(f, power) for f in freqs])
    assert np.allclose(marched, ec_formula(freqs, power), rtol=2e-4)
    slopes[power] = np.polyfit(np.log(freqs), np.log(marched), 1)[0]
    assert abs(slopes[power] - 1 / (power + 1)) < 2e-4
# Only the product of amplitude and frequency matters
ec_half_amplitude = ec_marched(2 * f_ref, amplitude=E0 / 2)
assert abs(ec_half_amplitude / ec_marched(f_ref) - 1) < 1e-4

# Upper frequency limit and the descending branch
f_max = fmax_formula()
_, field_top, radius_top = march(f_max)
assert abs(radius_top[len(radius_top) // 2] / rc - 1) < 1e-4
left_over = np.exp(-BALL[dim] * density * radius_top[-1]**dim)
assert abs(left_over - 2.0**(-2**dim)) < 1e-4
ec_falling = ec_marched(1.5 * f_max)
assert march(1.5 * f_max)[2][100000] < rc
assert abs(ec_falling / (E0 * 0.5**beta) - 1) < 1e-4
assert march(2.1 * f_max)[2][-1] < rc
left_quarter = np.exp(-BALL[dim] * density * march(f_max / 4)[2][-1]**dim)
assert left_quarter < 1e-12

# Loop shape and slope
ec_ref = ec_formula(f_ref)
_, field_all, radius_all = march(f_ref)
rise = slice(0, len(field_all) // 2 + 1)
field_up, radius_up = field_all[rise], radius_all[rise]


def fraction_marched(field):
    return 1 - np.exp(-BALL[dim] * density * np.interp(field, field_up, radius_up)**dim)


def fraction_formula(field, ec):
    return 1 - 2.0**(-(field / ec)**(dim * (m + 1)))


for ratio in (0.9, 0.97, 1.05):
    assert abs(fraction_marched(ratio * ec_ref) - fraction_formula(ratio * ec_ref, ec_ref)) < 1e-4
slope_formula = LN2 / 2 * dim * (m + 1) / ec_ref
h = 0.002
slope_numeric = (fraction_marched(ec_ref + h) - fraction_marched(ec_ref - h)) / (2 * h)
assert abs(slope_numeric / slope_formula - 1) < 2e-3
e10, e90 = [brentq(lambda e: fraction_marched(e) - c, 0.3, 2.5) for c in (0.1, 0.9)]

# Continuous nucleation at a rate proportional to E**k, two dimensions
nodes, weights = np.polynomial.legendre.leggauss(60)
x01, w01 = (nodes + 1) / 2, weights / 2
J0 = 10.0           # nuclei per nm2 per s at Er


def ec_nucleation(f, k):
    ramp = 4 * E0 * f

    def excess(field):
        born = field * x01
        path = born[:, None] + (field - born)[:, None] * x01[None, :]
        grown = (field - born) * ((v0 * (path / Er)**m) @ w01) / ramp
        volume = field * np.sum(w01 * J0 * (born / Er)**k * np.pi * grown**2) / ramp
        return volume - LN2
    return brentq(excess, 0.05, 20.0, xtol=1e-12)


nucleation = {}
for k in (0.0, 4.0, m):
    nucleation[k] = local_exponent(lambda f: ec_nucleation(f, k), f_ref)
    assert abs(nucleation[k] - 3 / (2 * (m + 1) + k + 1)) < 1e-6
assert abs(nucleation[m] - beta) < 1e-6

# Neglected effect: activated velocity law matched in value and log-slope at Er, 300 K
T_room, T_hot = 300.0, 358.0


def activated_velocity(field, T):
    return v0 * np.exp(m - m * Er / field * T_room / T)


def activated_path(field, T):
    return quad(activated_velocity, 0.01, field, args=(T,), epsabs=0, epsrel=1e-10, limit=200)[0]


def ec_activated(f, T=T_room):
    return brentq(lambda e: activated_path(e, T) / (4 * E0 * f * rc) - 1, 0.2, 6.0, xtol=1e-12)


activated = {}
for f in (1e1, 1e3, 1e5):
    ec = ec_activated(f)
    activated[f] = (ec, local_exponent(ec_activated, f))
    general = activated_path(ec, T_room) / (ec * activated_velocity(ec, T_room))
    assert abs(general / activated[f][1] - 1) < 2e-3
assert activated[1e1][1] < activated[1e3][1] < activated[1e5][1]
ec_hot = ec_activated(f_ref, T_hot)
assert ec_hot < activated[1e3][0]

# Neglected effect: depolarizing field of an interface layer of equal permittivity,
# for an equipotential boundary between layer and film and no charge leaking through the layer
layer = 0.3
depol = Ps * POL_SI * layer / (const.epsilon_0 * eps_r * thickness) / FIELD_SI


def ec_layer(f, strength=depol):
    def rate(field, r):
        c = 1 - np.exp(-BALL[dim] * density * r[0]**dim)
        inside = max(field - strength * (2 * c - 1), 0.0)
        return [v0 * (inside / Er)**m / (4 * E0 * f)]

    def half(field, r):
        return r[0] - rc
    half.terminal = True
    run = solve_ivp(rate, (-strength, E0), [0.0], method="LSODA", events=half,
                    rtol=1e-9, atol=1e-11, max_step=0.01)
    return run.t_events[0][0]


assert abs(ec_layer(f_ref, 0.0) / ec_ref - 1) < 1e-5
ec_with_layer = ec_layer(f_ref)
beta_layer = local_exponent(ec_layer, f_ref)
assert ec_ref - depol < ec_with_layer < ec_ref and beta_layer > beta


# Neglected effect: linear dielectric charge shifts the zero of total charge,
# here for identical regions; a spread of local coercive fields makes the shift larger
def ec_charge(f):
    ec = ec_formula(f)

    def charge(e):
        return const.epsilon_0 * eps_r * e * FIELD_SI / POL_SI + Ps * (2 * fraction_formula(e, ec) - 1)
    return brentq(charge, 0.5 * ec, ec, xtol=1e-13)


dielectric_charge = const.epsilon_0 * eps_r * ec_ref * FIELD_SI / POL_SI
ec_zero_charge = ec_charge(f_ref)
beta_charge = local_exponent(ec_charge, f_ref)

# Neglected effect: independent regions with a log-normal spread of local coercive field
log_spread = 0.2
scale = np.exp(log_spread * norm.ppf((np.arange(401) + 0.5) / 401))


def spread_field(f, level):
    _, field, radius = march(f)
    up = slice(0, len(field) // 2 + 1)

    def miss(e):
        r = np.interp(e, field[up], radius[up]) / scale**(m + 1)
        return np.mean(1 - np.exp(-BALL[dim] * density * r**dim)) - level
    return brentq(miss, 0.1, 2.9, xtol=1e-12)


ec_spread = spread_field(f_ref, 0.5)
beta_spread = np.log10(spread_field(10 * f_ref, 0.5) / ec_spread)
assert abs(beta_spread - beta) < 1e-4
s10, s90 = spread_field(f_ref, 0.1), spread_field(f_ref, 0.9)
assert s90 - s10 > e90 - e10

# Neglected effects: series resistance (first order, current without the resistor),
# tunnelling (zero-temperature formula, very sensitive to barrier and mass), breakdown
area_cm2, resistance = 1e-6, 100.0


def switching_current(f):       # A/cm2 at the coercive field
    slope = LN2 / 2 * dim * (m + 1) / ec_formula(f)
    return 2 * Ps * 1e-6 * slope * 4 * E0 * f


def drop_fraction(f):
    volts = ec_formula(f) * FIELD_SI * thickness * 1e-9
    return switching_current(f) * area_cm2 * resistance / volts


barrier_eV, mass_ratio, breakdown = 2.0, 0.2, 4.0
phi, mass, peak = barrier_eV * const.e, mass_ratio * const.m_e, E0 * FIELD_SI
tunnel = (const.e**3 * peak**2 / (8 * np.pi * const.h * phi * mass_ratio)
          * np.exp(-4 * np.sqrt(2 * mass) * phi**1.5 / (3 * const.e * const.hbar * peak))) * 1e-4

print(f"Inputs: amplitude {E0:.1f} MV/cm, velocity power m {m:.0f}, dimension {dim}")
print(f"Velocity at {Er:.1f} MV/cm: {v0:.1e} nm/s")
print(f"Nucleus spacing {spacing:.0f} nm, density {density:.4f} per nm2")
print(f"Film {thickness:.0f} nm, polarization {Ps:.0f} uC/cm2, permittivity {eps_r:.0f}")
print(f"Half-switching radius: formula {rc:.3f} nm, random nuclei {rc_random:.3f} nm")
print(f"Ramp rate at 1 kHz: {4*E0*f_ref:.3e} MV/cm/s")
print(f"Exponent 1/(m+1): {beta:.4f}; 1/m would be {1/m:.4f}")
for f in (1e1, 1e2, 1e3, 1e4, 1e5):
    print(f"Ec at {f:.0e} Hz: formula {ec_formula(f):.4f}, marched {ec_marched(f):.4f} MV/cm")
print(f"Ec at 1 kHz with random nuclei: {ec_random:.4f} MV/cm")
print(f"Ec at 1 kHz converted: {ec_ref*FIELD_SI*1e-10:.5f} V/angstrom")
print(f"Ec ratio per decade of frequency: {10**beta:.4f}")
for power, slope in slopes.items():
    print(f"Marched exponent for m = {power:.1f}: {slope:.4f}")
print(f"Ec, half amplitude and double frequency: {ec_half_amplitude:.4f} MV/cm")
print(f"f_max: {f_max:.3e} Hz; unswitched after half-cycle there: {left_over:.4f}")
print(f"Unswitched after half-cycle at f_max/4: {left_quarter:.1e}")
print(f"Half-switching field at 1.5 f_max, descending: {ec_falling:.4f} MV/cm")
print(f"Slope dc/dE at Ec, 1 kHz: {slope_numeric:.3f} per MV/cm")
print(f"10 and 90 percent switched at 1 kHz: {e10:.4f}, {e90:.4f} MV/cm")
for k, value in nucleation.items():
    print(f"Exponent, continuous nucleation with k = {k:.0f}: {value:.4f}")
for f, (ec, exponent) in activated.items():
    print(f"Activated law at {f:.0e} Hz: Ec {ec:.4f} MV/cm, local exponent {exponent:.4f}")
print(f"Activated law at 1 kHz and {T_hot:.0f} K: Ec {ec_hot:.4f} MV/cm")
print(f"Interface layer {layer:.1f} nm: depolarizing field {depol:.4f} MV/cm")
print(f"With layer at 1 kHz: Ec {ec_with_layer:.4f} MV/cm, exponent {beta_layer:.4f}")
print(f"Linear dielectric charge at Ec: {dielectric_charge:.3f} uC/cm2")
print(f"Zero of total charge: {ec_zero_charge:.4f} MV/cm, exponent {beta_charge:.4f}")
print(f"Log-normal spread {log_spread:.1f}: Ec {ec_spread:.4f} MV/cm, exponent {beta_spread:.4f}")
print(f"10 and 90 percent switched with spread: {s10:.4f}, {s90:.4f} MV/cm")
print(f"Switching current density at Ec, 1 kHz: {switching_current(f_ref):.3f} A/cm2")
print(f"Resistor {resistance:.0f} ohm, area {area_cm2:.0e} cm2")
print(f"Resistor drop / coercive voltage: 1 kHz {drop_fraction(1e3):.2e}, 100 kHz {drop_fraction(1e5):.2e}")
print(f"Tunnelling inputs: barrier {barrier_eV:.1f} eV, mass ratio {mass_ratio:.1f}")
print(f"Tunnelling current density at peak field: {tunnel:.2e} A/cm2")
print(f"Peak field / rough breakdown field of {breakdown:.0f} MV/cm: {E0/breakdown:.2f}")
print("finished without a failed check")
```

Output:

```
Inputs: amplitude 3.0 MV/cm, velocity power m 9, dimension 2
Velocity at 1.0 MV/cm: 1.0e+06 nm/s
Nucleus spacing 20 nm, density 0.0025 per nm2
Film 10 nm, polarization 20 uC/cm2, permittivity 30
Half-switching radius: formula 9.394 nm, random nuclei 9.393 nm
Ramp rate at 1 kHz: 1.200e+04 MV/cm/s
Exponent 1/(m+1): 0.1000; 1/m would be 0.1111
Ec at 1e+01 Hz: formula 0.6386, marched 0.6386 MV/cm
Ec at 1e+02 Hz: formula 0.8039, marched 0.8039 MV/cm
Ec at 1e+03 Hz: formula 1.0121, marched 1.0121 MV/cm
Ec at 1e+04 Hz: formula 1.2741, marched 1.2741 MV/cm
Ec at 1e+05 Hz: formula 1.6040, marched 1.6040 MV/cm
Ec at 1 kHz with random nuclei: 1.0120 MV/cm
Ec at 1 kHz converted: 0.01012 V/angstrom
Ec ratio per decade of frequency: 1.2589
Marched exponent for m = 1.0: 0.5000
Marched exponent for m = 3.5: 0.2222
Marched exponent for m = 9.0: 0.1000
Ec, half amplitude and double frequency: 1.0121 MV/cm
f_max: 5.238e+07 Hz; unswitched after half-cycle there: 0.0625
Unswitched after half-cycle at f_max/4: 5.4e-20
Half-switching field at 1.5 f_max, descending: 2.7991 MV/cm
Slope dc/dE at Ec, 1 kHz: 6.848 per MV/cm
10 and 90 percent switched at 1 kHz: 0.9211, 1.0747 MV/cm
Exponent, continuous nucleation with k = 0: 0.1429
Exponent, continuous nucleation with k = 4: 0.1200
Exponent, continuous nucleation with k = 9: 0.1000
Activated law at 1e+01 Hz: Ec 0.7056 MV/cm, local exponent 0.0683
Activated law at 1e+03 Hz: Ec 1.0188 MV/cm, local exponent 0.0937
Activated law at 1e+05 Hz: Ec 1.7345 MV/cm, local exponent 0.1438
Activated law at 1 kHz and 358 K: Ec 0.8681 MV/cm
Interface layer 0.3 nm: depolarizing field 0.2259 MV/cm
With layer at 1 kHz: Ec 0.8938 MV/cm, exponent 0.1101
Linear dielectric charge at Ec: 2.688 uC/cm2
Zero of total charge: 1.0020 MV/cm, exponent 0.0990
Log-normal spread 0.2: Ec 1.0025 MV/cm, exponent 0.1000
10 and 90 percent switched with spread: 0.7649, 1.3096 MV/cm
Switching current density at Ec, 1 kHz: 3.287 A/cm2
Resistor 100 ohm, area 1e-06 cm2
Resistor drop / coercive voltage: 1 kHz 3.25e-04, 100 kHz 1.29e-02
Tunnelling inputs: barrier 2.0 eV, mass ratio 0.2
Tunnelling current density at peak field: 1.08e-05 A/cm2
Peak field / rough breakdown field of 4 MV/cm: 0.75
finished without a failed check
```
